# The three-quarters-power growth of oxidation-induced stacking faults: test program

```python
# RESULT UNDER TEST
# Parabolic oxide growth x^2 = B t, interstitial supersaturation
# S = kappa*sqrt(dx/dt), and fault growth dL/dt = g*S give
#     L = (4/3)*g*kappa*(B/4)^(1/4)*t^(3/4).
# x: oxide thickness; B: parabolic constant; A: linear-regime length;
# S: (C_I-C*)/C*, relative interstitial excess; L: fault length at surface;
# g: fault growth rate per unit S; S_F: excess in equilibrium with the fault;
# sigma: atoms per area of the inserted double layer.
# Working units are micrometre and hour unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.special import gammaln

# Rough parameters for steam oxidation of silicon near 1100 C
temperature_K = 1100.0 + 273.15
B = 0.5
A = 0.1
kappa = 6.0
transport_cm2_s = 1.5e-15       # D_I C*/N_Si
fault_energy = 0.06            # J/m^2
core_radius = 0.5e-3
supply_radius = 10.0
initial_fault = 0.1            # used only when capture depends on size
D_I_cm2_s = 1e-7               # rough effective interstitial diffusivity
shear_modulus = 60e9           # Pa, rough
poisson = 0.22
oxide_density_cm3 = 2.2e22     # SiO2 units per cm^3, rough

a_m = const.physical_constants['lattice parameter of silicon'][0]
a = a_m * 1e6
sigma = 8 / (np.sqrt(3) * a**2)
N_si = 8 / a**3
transport = transport_cm2_s * 1e8 * 3600
log_fixed = np.log(supply_radius / core_radius)
g = 4 * np.pi * transport * N_si / (sigma * log_fixed)
kT = const.k * temperature_K
atom_cost = fault_energy / (sigma * 1e12)
S_F = np.exp(atom_cost / kT) - 1


def thickness(t, linear_length=0.0):
    h = linear_length / 2
    return np.sqrt(h**2 + B * t) - h


def length_parabolic(t):
    return 4 / 3 * g * kappa * (B / 4)**0.25 * t**0.75


def length_linear_parabolic(t):
    x = thickness(t, A)
    return g * kappa * ((2*x + A)**1.5 - A**1.5) / (3 * np.sqrt(B))


def integrated_length(t, linear_length=0.0, threshold=0.0,
                      size_log=False, start=0.0):
    # Thickness is the integration variable, which removes the t=0 singularity.
    def slope(x, y):
        width = 2*x + linear_length
        growth = g * (kappa*np.sqrt(width/B) - threshold*width/B)
        if size_log:
            growth *= log_fixed / np.log(y[0] / (2*core_radius))
        return [growth]
    sol = solve_ivp(slope, (0, thickness(t, linear_length)), [start],
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y[0, -1]


def exponent(f, t1, t2):
    return np.log(f(t2) / f(t1)) / np.log(t2 / t1)


# Oxide growth from a discretized steady oxidant-diffusion problem
D_ox, c_gas, k_react, n_ox = 1.3, 0.7, 2.1, 3.0


def oxidant_flux(x, cells=10):
    matrix = np.zeros((cells + 1, cells + 1))
    rhs = np.zeros(cells + 1)
    matrix[0, 0], rhs[0] = 1, c_gas
    for i in range(1, cells):
        matrix[i, i-1:i+2] = [1, -2, 1]
    conductance = D_ox * cells / x
    matrix[-1, -2:] = [conductance, -conductance - k_react]
    return k_react * np.linalg.solve(matrix, rhs)[-1]


x_start, duration = 0.01, 5.0
oxide = solve_ivp(lambda t, y: [oxidant_flux(y[0]) / n_ox],
                  (0, duration), [x_start], rtol=1e-8, atol=1e-10)
x_end = oxide.y[0, -1]
A_test, B_test = 2*D_ox/k_react, 2*D_ox*c_gas/n_ox
assert abs(x_end**2 - x_start**2 + A_test*(x_end-x_start)
           - B_test*duration) < 1e-5

# Quadratic and linear interstitial loss under a falling oxidation rate
loss_slopes = {}
for order in (1, 2):
    balance = solve_ivp(
        lambda t, y: [1e4 * (0.5*t**-0.5 - y[0]**order)],
        (1, 16), [1.0], method='Radau', t_eval=[4, 16],
        rtol=1e-8, atol=1e-10)
    loss_slopes[order] = np.log(balance.y[0, 1]/balance.y[0, 0])/np.log(4)
assert abs(loss_slopes[2] + 0.25) < 1e-3
assert abs(loss_slopes[1] + 0.50) < 1e-3

# Count atoms in one repeat area of a (111) double layer
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([basis, basis + 0.25])
cells = np.array(np.meshgrid(*[np.arange(-4, 5)]*3)).reshape(3, -1).T
points = (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
period1, period2 = 1/np.sqrt(2), np.sqrt(1.5)
u = points @ np.array([1, -1, 0]) / np.sqrt(2) / period1
v = points @ np.array([1, 1, -2]) / np.sqrt(6) / period2
height = points.sum(axis=1)
inside = ((u > .0137) & (u < 1.0137) & (v > .0171) & (v < 1.0171)
          & (height > .5) & (height < 1.5))
counted_density = inside.sum() / (period1 * period2 * a**2)
assert abs(counted_density / sigma - 1) < 1e-10

# Capture by a cylinder from a radial finite-volume solution
ratio, m = 50.0, 4000
r = np.linspace(1, ratio, m + 1)
dr = r[1] - r[0]
face = (r[1:] + r[:-1]) / 2
bands = np.zeros((3, m - 1))
bands[1] = face[:-1] + face[1:]
bands[0, 1:] = -face[1:-1]
bands[2, :-1] = -face[1:-1]
source = np.zeros(m - 1)
source[-1] = face[-1]
profile = solve_banded((1, 1), bands, source)
numeric_capture = 2*np.pi*face[0]*profile[0]/dr
assert abs(numeric_capture*np.log(ratio)/(2*np.pi) - 1) < 1e-4

# Conservation of atoms in a growing half-disc
J = 0.37 * sigma
area0 = np.pi * 0.2**2 / 2
disc = solve_ivp(lambda t, y: [J*np.pi*np.sqrt(2*y[0]/np.pi)/sigma],
                 (0, 3), [area0], rtol=1e-9, atol=1e-11)
grown = 2*np.sqrt(2*disc.y[0, -1]/np.pi) - 0.4
assert abs(grown - 2*J/sigma*3) < 1e-6

# Fault equilibrium from the minimum of a lattice-gas free energy
sites = 1e8
number = np.arange(150000, 450000, dtype=float)
entropy = gammaln(sites+1)-gammaln(number+1)-gammaln(sites-number+1)
n_bulk = number[np.argmin(6.0*number - entropy)]
n_fault = number[np.argmin((6.0-atom_cost/kT)*number - entropy)]
assert abs(n_fault/n_bulk/(1+S_F) - 1) < 2e-3

# Main length law from finite-difference oxidation rates


def numerical_rate(t):
    step = 1e-4*t
    return (thickness(t+step)-thickness(t-step))/(2*step)


times = np.array([0.25, 1.0, 4.0])
for t in times:
    # t=s^4 makes the integrand smooth at the starting time.
    direct = quad(lambda s: g*kappa*np.sqrt(numerical_rate(s**4))*4*s**3,
                  0, t**0.25, epsabs=1e-9)[0]
    assert abs(direct/length_parabolic(t)-1) < 1e-6
    x = thickness(t)
    assert abs(2*np.sqrt(2)/3*g*kappa*x**1.5/np.sqrt(B)/direct-1) < 1e-6

# Other powers of the oxidation rate
power_results = {}
for n in (0.3, 0.5, 1.0):
    def power_length(t):
        return quad(lambda s: numerical_rate(s**4)**n*4*s**3,
                    0, t**0.25, epsabs=1e-10)[0]
    power_results[n] = exponent(power_length, 1, 4)
    assert abs(power_results[n] - (1-n/2)) < 1e-5

# Linear-parabolic law checked by integration in time
for t in times:
    path = solve_ivp(lambda q, y: [B/(2*y[0]+A),
                                  g*kappa*np.sqrt(B/(2*y[0]+A))],
                     (0, t), [0, 0], rtol=1e-9, atol=1e-11)
    assert abs(path.y[1, -1]/length_linear_parabolic(t)-1) < 1e-6
assert abs(exponent(length_linear_parabolic, 1e-5, 1.01e-5)-1) < 1e-3
assert abs(exponent(length_linear_parabolic, 1e6, 1.01e6)-.75) < 1e-3

# Effect of a fault-energy threshold checked by integration in thickness
for t in times:
    reduced = integrated_length(t, threshold=S_F)
    assert abs(reduced - (length_parabolic(t)-g*S_F*t)) < 1e-6

cases = {
    'parabolic law': lambda t: integrated_length(t),
    'linear regime kept': lambda t: integrated_length(t, linear_length=A),
    'fault threshold kept': lambda t: integrated_length(t, threshold=S_F),
    'size-dependent capture': lambda t: integrated_length(
        t, size_log=True, start=initial_fault),
    'all three kept': lambda t: integrated_length(
        t, linear_length=A, threshold=S_F, size_log=True,
        start=initial_fault)}
case_exponents = {name: exponent(f, 1, 4) for name, f in cases.items()}
assert abs(case_exponents['parabolic law'] - .75) < 1e-6
assert case_exponents['linear regime kept'] > .75
assert case_exponents['fault threshold kept'] < .75
assert case_exponents['size-dependent capture'] < .75

print('Rough model inputs: steam oxidation of silicon')
print(f'temperature = {temperature_K:.2f} K')
print(f'B = {B:.2f} um^2/h; A = {A:.2f} um')
print(f'kappa = {kappa:.1f} (um/h)^(-1/2)')
print(f'D_I C*/N_Si = {transport_cm2_s:.2e} cm^2/s')
print(f'fault energy = {fault_energy:.3f} J/m^2')
print(f'core radius = {core_radius*1e3:.2f} nm')
print(f'supply radius = {supply_radius:.1f} um')
print(f'lattice parameter = {a*1e3:.4f} nm')
print(f'fault atom density = {sigma*1e8:.4e} cm^-2')
print(f'silicon atom density = {N_si*1e12:.4e} cm^-3')
print(f'capture logarithm = {log_fixed:.3f} (no unit)')
print(f'growth coefficient g = {g:.3f} um/h')
print(f'fault cost per atom = {atom_cost/const.e:.4f} eV')
print(f'kT = {kT/const.e:.4f} eV')
print(f'threshold S_F = {S_F:.4f} (no unit)')
print('Parabolic model: time h, oxide um, rate um/h, S, fault um')
for t in times:
    rate = np.sqrt(B/t)/2
    print(f'{t:.2f}, {thickness(t):.4f}, {rate:.4f}, '
          f'{kappa*np.sqrt(rate):.3f}, {length_parabolic(t):.3f}')
print(f'length ratio, 4 h to 0.25 h = '
      f'{length_parabolic(4)/length_parabolic(.25):.4f} (no unit)')
print('Model comparison: fault at 1 h um, at 4 h um, exponent 1-4 h')
for name, f in cases.items():
    print(f'{name}: {f(1):.3f}, {f(4):.3f}, {case_exponents[name]:.4f}')
print('Computed time exponent for S proportional to rate^n')
for n, value in power_results.items():
    print(f'n = {n:.1f}: exponent = {value:.4f} (no unit)')
print(f'time slope of S, quadratic loss = {loss_slopes[2]:.4f} (no unit)')
print(f'time slope of S, linear loss = {loss_slopes[1]:.4f} (no unit)')
S_cap = kappa*np.sqrt(B/A)
print(f'initial S with linear regime = {S_cap:.3f} (no unit)')

# Size estimates for effects left out of the length equations
radius_m = length_parabolic(1)*0.5e-6
burgers = a_m/np.sqrt(3)
line_energy = (shear_modulus*burgers**2/(4*np.pi*(1-poisson))
               * np.log(4*radius_m/(core_radius*1e-6)))
print(f'line tension / fault energy at 1 h = '
      f'{100*line_energy/radius_m/fault_energy:.2f} percent')
recession = oxide_density_cm3/(N_si*1e12)*thickness(4)
radius = length_parabolic(4)/2
shortening = 1-np.sqrt(1-(recession/np.sqrt(2/3)/radius)**2)
print(f'silicon surface recession at 4 h = {recession:.3f} um')
print(f'half-disc chord shortening at 4 h = {100*shortening:.3f} percent')
delay_s = (supply_radius*1e-4)**2/D_I_cm2_s
print(f'rough interstitial diffusivity = {D_I_cm2_s:.1e} cm^2/s')
print(f'diffusion time over supply radius = {delay_s:.1f} s')
print('finished without a failed check')
```

Output:

```
Rough model inputs: steam oxidation of silicon
temperature = 1373.15 K
B = 0.50 um^2/h; A = 0.10 um
kappa = 6.0 (um/h)^(-1/2)
D_I C*/N_Si = 1.50e-15 cm^2/s
fault energy = 0.060 J/m^2
core radius = 0.50 nm
supply radius = 10.0 um
lattice parameter = 0.5431 nm
fault atom density = 1.5659e+15 cm^-2
silicon atom density = 4.9940e+22 cm^-3
capture logarithm = 9.903 (no unit)
growth coefficient g = 2.185 um/h
fault cost per atom = 0.0239 eV
kT = 0.1183 eV
threshold S_F = 0.2240 (no unit)
Parabolic model: time h, oxide um, rate um/h, S, fault um
0.25, 0.3536, 0.7071, 5.045, 3.675
1.00, 0.7071, 0.3536, 3.568, 10.395
4.00, 1.4142, 0.1768, 2.523, 29.401
length ratio, 4 h to 0.25 h = 8.0000 (no unit)
Model comparison: fault at 1 h um, at 4 h um, exponent 1-4 h
parabolic law: 10.395, 29.401, 0.7500
linear regime kept: 10.238, 29.233, 0.7568
fault threshold kept: 9.905, 27.443, 0.7351
size-dependent capture: 12.276, 31.187, 0.6726
all three kept: 11.594, 29.146, 0.6650
Computed time exponent for S proportional to rate^n
n = 0.3: exponent = 0.8500 (no unit)
n = 0.5: exponent = 0.7500 (no unit)
n = 1.0: exponent = 0.5000 (no unit)
time slope of S, quadratic loss = -0.2500 (no unit)
time slope of S, linear loss = -0.5000 (no unit)
initial S with linear regime = 13.416 (no unit)
line tension / fault energy at 1 h = 2.05 percent
silicon surface recession at 4 h = 0.623 um
half-disc chord shortening at 4 h = 0.135 percent
rough interstitial diffusivity = 1.0e-07 cm^2/s
diffusion time over supply radius = 10.0 s
finished without a failed check
```
